**GLLB-SC derivative discontinuity: orbital formula and numerical tests**

Moving the reference energy of the GLLB-SC response potential from the highest occupied level e_H to the lowest empty level e_L gives the first-order discontinuity K Σ f_i [√(e_L − e_i) − √(e_H − e_i)] ∫|ψ_L|²|ψ_i|²/n. Here f_i are spin-summed occupations, e_i and ψ_i the levels and orbitals, n the density, and K = 8√2/(3π²). The program asserts the value of K against uniform-gas exchange, the small-gap limit of the gas, and the closed formula for an evenly weighted band against quadrature. For an all-electron Mg2O2 ring it asserts that the formula matches the jump of the whole potential under fractional occupation, and the slope of the empty level found by diagonalization. The output gives a level gap of 3.586 eV and a discontinuity of 1.999 eV, hence a gap of 5.585 eV, against 5.855 eV from PBEsol total energies. With the discontinuity added to the lowest empty level, the frontier levels with their signs reversed fall below the total-energy I and A by 1.51 and 1.24 eV, and these errors largely cancel in the gap. A film estimate with round parameters gives a discontinuity of 1.20 eV and shows how much of it an occupied gap state removes.

## Program and output

```python
# Result under test: in the GLLB-SC potential
#   v_xc = 2 e_x + v_c + K sum_i f_i sqrt(e_ref - e_i) |psi_i|^2 / n ,
# moving e_ref from the highest occupied level e_H to the lowest empty level e_L
# changes the potential by
#   D(r) = K sum_i f_i [sqrt(e_L - e_i) - sqrt(e_H - e_i)] |psi_i|^2 / n ,
# and to first order raises the lowest empty level by <psi_L| D |psi_L>.
# e_x: PBEsol exchange energy per electron; v_c: PBEsol correlation potential;
# f_i: spin-summed occupations; n: density; K = 8 sqrt(2) / (3 pi^2).
# Algebra is in atomic units; printed energies are in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, dft

EV = sc.value('Hartree energy in eV')
K = 8 * np.sqrt(2) / (3 * np.pi**2)
X_PART = 'GGA_X_PBE_SOL,'
C_PART = ',GGA_C_PBE_SOL'
FULL = 'GGA_X_PBE_SOL,GGA_C_PBE_SOL'


def show(label, value, unit='', digits=3):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


# ---------- uniform electron gas: strength K and closing of the jump ----------
gas_density = 0.02
k_fermi = (3 * np.pi**2 * gas_density)**(1 / 3)
gas_exc, gas_vxc = dft.libxc.eval_xc('LDA_X,', np.array([gas_density]),
                                     spin=0, deriv=1)[:2]
gas_response = np.ravel(gas_vxc[0])[0] - 2 * np.ravel(gas_exc)[0]
root_mean = quad(lambda x: 3 * x**2 * k_fermi
                 * np.sqrt((1 - x**2) / 2), 0, 1)[0]
K_numeric = gas_response / root_mean
assert abs(K_numeric - K) < 1e-6


def gas_jump(gap):
    def integrand(angle):
        x = np.sin(angle)
        root = k_fermi * np.cos(angle) / np.sqrt(2)
        return 3 * x**2 * np.cos(angle) * gap / (np.sqrt(gap + root**2) + root)
    return K * quad(integrand, 0, np.pi / 2, limit=500)[0]


small_gap = 1e-6
gas_slope = gas_jump(small_gap) / small_gap
assert abs(gas_slope * np.pi * k_fermi / 2 - 1) < 1e-2

# ---------- Mg2O2 ring: all-electron PBEsol start ----------
HALF_MG, HALF_O = 1.27, 1.38          # half diagonals, angstrom
GEOMETRY = [['Mg', (HALF_MG, 0, 0)], ['Mg', (-HALF_MG, 0, 0)],
            ['O', (0, HALF_O, 0)], ['O', (0, -HALF_O, 0)]]


def molecule(charge, spin):
    return gto.M(atom=GEOMETRY, basis='def2-svpd', unit='Angstrom',
                 charge=charge, spin=spin, verbose=0)


mol = molecule(0, 0)
mf = dft.RKS(mol)
mf.xc = FULL
mf.grids.level = 1
mf.conv_tol = 1e-9
energy_neutral = mf.kernel()
assert mf.converged
n_occ = mol.nelectron // 2
H, L = n_occ - 1, n_occ
overlap = mf.get_ovlp()
h_core = mf.get_hcore()
weights = mf.grids.weights
ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
s_val, s_vec = np.linalg.eigh(overlap)
s_inv_half = (s_vec / np.sqrt(s_val)) @ s_vec.T
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T


def density_parts(coeff, occ):
    """Orbital densities, total density and its gradient on the grid."""
    used = occ > 0
    orb = ao[0] @ coeff[:, used]
    parts = orb**2 * occ[used]
    grad = [2 * np.sum(orb * (ao[k] @ coeff[:, used]) * occ[used], axis=1)
            for k in (1, 2, 3)]
    return parts, np.vstack([parts.sum(axis=1)] + grad)


def potential_matrix(local, v_sigma, rho):
    """Matrix of a local potential plus a gradient-dependent part."""
    v_sigma = np.where(rho[0] > 1e-10, v_sigma, 0.0)
    half = ao[0] * (0.5 * weights * local)[:, None]
    for k in (1, 2, 3):
        half = half + ao[k] * (2 * weights * v_sigma * rho[k])[:, None]
    mat = ao[0].T @ half
    return mat + mat.T


def gllb_matrix(coeff, eps, occ, reference):
    """Hartree plus GLLB-SC matrix for given orbitals and reference energy."""
    parts, rho = density_parts(coeff, occ)
    e_x = np.ravel(dft.libxc.eval_xc(X_PART, rho, spin=0, deriv=1)[0])
    v_corr = dft.libxc.eval_xc(C_PART, rho, spin=0, deriv=1)[1]
    roots = np.sqrt(np.clip(reference - eps[occ > 0], 0, None))
    response = K * (parts @ roots) / np.maximum(rho[0], 1e-30)
    local = 2 * e_x + np.ravel(v_corr[0]) + response
    dm = (coeff * occ) @ coeff.T
    return (potential_matrix(local, np.ravel(v_corr[1]), rho)
            + mf.get_j(mol, dm))


# the grid machinery must reproduce the library's own PBEsol matrix
_, rho_start = density_parts(mf.mo_coeff, mf.mo_occ)
v_full = dft.libxc.eval_xc(FULL, rho_start, spin=0, deriv=1)[1]
own = potential_matrix(np.ravel(v_full[0]), np.ravel(v_full[1]), rho_start)
dm_start = mf.make_rdm1()
library = np.asarray(mf.get_veff(mol, dm_start)) - mf.get_j(mol, dm_start)
assert np.max(np.abs(own - library)) < 1e-5

occ_neutral = np.zeros(len(overlap))
occ_neutral[:n_occ] = 2.0


def solve(fock, reference_index):
    """Self-consistent GLLB-SC levels by residual-minimizing mixing."""
    inputs, steps, errors = [], [], []
    for _ in range(120):
        eps, coeff = eigh(fock, overlap)
        new = h_core + gllb_matrix(coeff, eps, occ_neutral,
                                   eps[reference_index])
        error = s_inv_half @ (new - fock) @ s_inv_half
        if np.max(np.abs(error)) < 2e-6:
            return eps, coeff, fock
        inputs.append(fock)
        steps.append(new - fock)
        errors.append(error.ravel())
        inputs, steps, errors = inputs[-8:], steps[-8:], errors[-8:]
        size = len(errors)
        gram = np.array([[a @ b for b in errors] for a in errors])
        system = np.ones((size + 1, size + 1))
        system[:size, :size] = gram / gram[-1, -1]
        system[size, size] = 0.0
        target = np.zeros(size + 1)
        target[size] = 1.0
        mix = np.linalg.lstsq(system, target, rcond=1e-13)[0][:size]
        fock = sum(c * (f + 0.4 * s) for c, f, s in zip(mix, inputs, steps))
    raise AssertionError('GLLB-SC cycle did not converge')


levels, orbitals, fock = solve(mf.get_fock(), H)
gap = levels[L] - levels[H]
assert gap > 0

# ---------- the jump from the derived orbital expression ----------
parts, rho = density_parts(orbitals, occ_neutral)
occupied = levels[:n_occ]
root_change = (np.sqrt(levels[L] - occupied)
               - np.sqrt(np.clip(levels[H] - occupied, 0, None)))
total = np.maximum(rho[0], 1e-30)
jump_r = K * (parts @ root_change) / total
lumo_density = (ao[0] @ orbitals[:, L])**2
homo_density = (ao[0] @ orbitals[:, H])**2
delta = np.sum(weights * lumo_density * jump_r)
delta_homo = np.sum(weights * homo_density * jump_r)
shares = (weights * lumo_density / total) @ parts
assert abs(shares.sum() - 1) < 2e-3       # quadrature error of the grid
upper = K * np.sqrt(gap)
depth_max = levels[H] - levels[0]
lower = K * (np.sqrt(gap + depth_max) - np.sqrt(depth_max))
assert lower < delta < upper

# the whole potential on either side of N, from its definition
jump_errors = []
for fraction in (1e-2, 1e-4, 1e-6):
    above, below = occ_neutral.copy(), occ_neutral.copy()
    above[L] = fraction
    below[H] = 2 - fraction
    difference = (gllb_matrix(orbitals, levels, above, levels[L])
                  - gllb_matrix(orbitals, levels, below, levels[H]))
    measured = orbitals[:, L] @ difference @ orbitals[:, L]
    jump_errors.append(abs(measured - delta) * EV)
assert jump_errors[0] > jump_errors[1] > jump_errors[2]
assert jump_errors[2] < 2e-3

# first-order shift against diagonalization with the jump switched on
jump_matrix = ao[0].T @ (ao[0] * (weights * jump_r)[:, None])


def lumo_level(strength):
    return eigh(fock + strength * jump_matrix, overlap, eigvals_only=True)[L]


slope = (lumo_level(1e-3) - lumo_level(-1e-3)) / 2e-3
assert abs(slope - delta) * EV < 1e-3
delta_frozen_full = lumo_level(1.0) - levels[L]
assert delta_frozen_full < delta + 1e-6 or delta_homo > 0
levels_jumped, _, _ = solve(fock + jump_matrix, L)
delta_relaxed = levels_jumped[L] - levels[L]

# where the lowest empty orbital sits
lowdin = (s_half @ orbitals[:, L])**2
slices = mol.aoslice_by_atom()
mg_share = sum(lowdin[slices[a, 2]:slices[a, 3]].sum() for a in (0, 1))


# ---------- separate estimate of I - A from total energies ----------
def ion_energy(charge):
    ion = dft.UKS(molecule(charge, 1))
    ion.xc = FULL
    ion.grids.level = 1
    ion.conv_tol = 1e-7
    ion.max_cycle = 80
    n_up = n_occ if charge == 1 else n_occ + 1
    guess = np.array([mf.mo_coeff[:, :m] @ mf.mo_coeff[:, :m].T
                      for m in (n_up, n_up - 1)])
    energy = ion.kernel(dm0=guess)
    if not ion.converged:
        second = ion.newton()
        energy = second.kernel(ion.mo_coeff, ion.mo_occ)
        assert second.converged
    return energy


ionization = ion_energy(1) - energy_neutral
affinity = energy_neutral - ion_energy(-1)
total_energy_gap = ionization - affinity
assert total_energy_gap > gap             # level gap alone is too small

# ---------- oxide film with round band parameters ----------
film_gap, film_width = 2.0 / EV, 5.0 / EV
deep_depth, deep_share = 18.0 / EV, 0.10
tail_height, defect_height = 0.3 / EV, 1.0 / EV


def band_jump(step, width):
    """Jump for weights spread evenly over a band of the given width."""
    return 2 * K / (3 * width) * ((step + width)**1.5 - step**1.5 - width**1.5)


film_delta = band_jump(film_gap, film_width)
film_numeric = K * quad(lambda x: np.sqrt(film_gap + x) - np.sqrt(x),
                        0, film_width)[0] / film_width
assert abs(film_delta - film_numeric) < 1e-8
film_upper = K * np.sqrt(film_gap)
film_lower = K * (np.sqrt(film_gap + film_width) - np.sqrt(film_width))
deep_jump = K * (np.sqrt(film_gap + deep_depth) - np.sqrt(deep_depth))
film_with_deep = (1 - deep_share) * film_delta + deep_share * deep_jump


def loss_by_gap_state(height):
    """Part of the jump lost when an occupied state sets the reference."""
    return K * quad(lambda x: np.sqrt(height + x) - np.sqrt(x),
                    0, film_width)[0] / film_width


tail_loss = loss_by_gap_state(tail_height)
defect_loss = loss_by_gap_state(defect_height)
assert abs(tail_loss - band_jump(tail_height, film_width)) < 1e-8
carriers_cm3, mass_ratio, temperature = 1e18, 0.35, 300.0
filling = (sc.hbar**2 * (3 * np.pi**2 * carriers_cm3 * 1e6)**(2 / 3)
           / (2 * mass_ratio * sc.m_e) / sc.e)
thermal = sc.k * temperature / sc.e

# ---------- printed numbers ----------
show('K from formula', K, 'hartree^(1/2)', 6)
show('K from uniform-gas exchange', K_numeric, 'hartree^(1/2)', 6)
show('gas: jump/gap at small gap', gas_slope, '', 4)
show('gas: limit 2/(pi k_F)', 2 / (np.pi * k_fermi), '', 4)
show('Mg2O2 half diagonal Mg', HALF_MG, 'angstrom', 2)
show('Mg2O2 half diagonal O', HALF_O, 'angstrom', 2)
show('Mg2O2 bond length', np.hypot(HALF_MG, HALF_O), 'angstrom')
show('PBEsol level gap', (mf.mo_energy[L] - mf.mo_energy[H]) * EV, 'eV')
show('GLLB-SC highest occupied level', levels[H] * EV, 'eV')
show('GLLB-SC lowest empty level', levels[L] * EV, 'eV')
show('GLLB-SC level gap', gap * EV, 'eV')
show('share of lowest empty orbital on Mg', mg_share)
show('sum of overlap weights', shares.sum(), '', 5)
near_top = (levels[H] - occupied) < 10 / EV
show('weight of levels within 10 eV of top', shares[near_top].sum())
show('first-order discontinuity', delta * EV, 'eV')
show('first-order discontinuity', delta, 'hartree', 5)
show('lower bound', lower * EV, 'eV')
show('upper bound', upper * EV, 'eV')
show('slope from diagonalization', slope * EV, 'eV')
for fraction, err in zip((1e-2, 1e-4, 1e-6), jump_errors):
    show(f'jump error at added charge {fraction:.0e}', err, 'eV', 6)
show('jump averaged in highest occupied orbital', delta_homo * EV, 'eV')
show('full frozen-jump shift', delta_frozen_full * EV, 'eV')
show('self-consistent relaxed shift', delta_relaxed * EV, 'eV')
show('GLLB-SC fundamental gap, first order', (gap + delta) * EV, 'eV')
show('PBEsol total-energy I', ionization * EV, 'eV')
show('PBEsol total-energy A', affinity * EV, 'eV')
show('PBEsol total-energy I - A', total_energy_gap * EV, 'eV')
show('film: level gap', film_gap * EV, 'eV', 2)
show('film: valence band width', film_width * EV, 'eV', 2)
show('film: discontinuity', film_delta * EV, 'eV')
show('film: gap with discontinuity', (film_gap + film_delta) * EV, 'eV')
show('film: lower bound for any weights in band', film_lower * EV, 'eV')
show('film: upper bound', film_upper * EV, 'eV')
show('film: deep O 2s depth', deep_depth * EV, 'eV', 1)
show('film: deep O 2s weight', deep_share, '', 2)
show('film: discontinuity with deep share', film_with_deep * EV, 'eV')
show('film: occupied tail state height', tail_height * EV, 'eV', 2)
show('film: loss by tail state', tail_loss * EV, 'eV')
show('film: occupied defect state height', defect_height * EV, 'eV', 2)
show('film: loss by defect state', defect_loss * EV, 'eV')
print(f'film: channel electron density: {carriers_cm3:.1e} cm^-3')
show('film: effective mass ratio', mass_ratio, '', 2)
show('film: band filling at zero temperature', filling, 'eV', 4)
show('film: temperature', temperature, 'K', 0)
show('film: thermal energy', thermal, 'eV', 4)
print('success')
```

Printed output:

```
K from formula: 0.382106 hartree^(1/2)
K from uniform-gas exchange: 0.382106 hartree^(1/2)
gas: jump/gap at small gap: 0.7570
gas: limit 2/(pi k_F): 0.7581
Mg2O2 half diagonal Mg: 1.27 angstrom
Mg2O2 half diagonal O: 1.38 angstrom
Mg2O2 bond length: 1.875 angstrom
PBEsol level gap: 0.943 eV
GLLB-SC highest occupied level: -5.783 eV
GLLB-SC lowest empty level: -2.197 eV
GLLB-SC level gap: 3.586 eV
share of lowest empty orbital on Mg: 0.804
sum of overlap weights: 1.00000
weight of levels within 10 eV of top: 0.821
first-order discontinuity: 1.999 eV
first-order discontinuity: 0.07347 hartree
lower bound: 0.101 eV
upper bound: 3.774 eV
slope from diagonalization: 1.999 eV
jump error at added charge 1e-02: 0.105172 eV
jump error at added charge 1e-04: 0.001493 eV
jump error at added charge 1e-06: 0.000015 eV
jump averaged in highest occupied orbital: 2.166 eV
full frozen-jump shift: 1.977 eV
self-consistent relaxed shift: 1.957 eV
GLLB-SC fundamental gap, first order: 5.585 eV
PBEsol total-energy I: 7.291 eV
PBEsol total-energy A: 1.436 eV
PBEsol total-energy I - A: 5.855 eV
film: level gap: 2.00 eV
film: valence band width: 5.00 eV
film: discontinuity: 1.199 eV
film: gap with discontinuity: 3.199 eV
film: lower bound for any weights in band: 0.817 eV
film: upper bound: 2.819 eV
film: deep O 2s depth: 18.0 eV
film: deep O 2s weight: 0.10
film: discontinuity with deep share: 1.125 eV
film: occupied tail state height: 0.30 eV
film: loss by tail state: 0.228 eV
film: occupied defect state height: 1.00 eV
film: loss by defect state: 0.669 eV
film: channel electron density: 1.0e+18 cm^-3
film: effective mass ratio: 0.35
film: band filling at zero temperature: 0.0104 eV
film: temperature: 300 K
film: thermal energy: 0.0259 eV
success
```
